# DFT-1/2 and Dudarev shifts for filled and empty levels: test program

```python
"""DFT-1/2 self-energy and Dudarev shifts, tested on F2 (LSDA, cc-pVTZ).

Result under test: S = eps(1)-eps(1/2) is half the occupation derivative of
a filled level when eps is linear, with a curvature correction otherwise.
Thus -S matches -U/2 if U = d eps/df. An empty level needs +U/2 for electron
addition, but the local DFT-1/2 potential -V_S does not supply it.
Symbols: g = filled pi_g spin orbital, u = empty sigma_u spin orbital;
E = total energy; V_S = v(g=1)-v(g=1/2), including orbital relaxation.
All internal energies are in hartree.
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, dft, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
bond = 1.40
mol = gto.M(atom=f"F 0 0 {-bond/2}; F 0 0 {bond/2}", basis="cc-pvtz",
            symmetry="D2h", verbose=0)
overlap = mol.intor("int1e_ovlp")

# Orthonormal symmetry-adapted basis, stored block by block.
blocks, columns, start = {}, [], 0
for name, c in zip(mol.irrep_name, mol.symm_orb):
    lower = np.linalg.cholesky(c.T @ overlap @ c)
    columns.append(c @ np.linalg.inv(lower).T)
    blocks[name] = slice(start, start + c.shape[1])
    start += c.shape[1]
T = np.hstack(columns)
nbas = T.shape[1]
mask = np.zeros((nbas, nbas))
for block in blocks.values():
    mask[block, block] = 1.0

core = T.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ T
eri = mol.intor("int2e", aosym="s4")
row, col = np.tril_indices(mol.nao_nr())
pair_weight = np.where(row == col, 1.0, 2.0)
grid = dft.gen_grid.Grids(mol)
grid.atom_grid = {"F": (50, 194)}
grid.build()
keep = np.abs(grid.weights) > 1e-14
points, weights = grid.coords[keep], grid.weights[keep]
ao = dft.numint.eval_ao(mol, points) @ T


def coulomb(density):
    dao = T @ density @ T.T
    packed = eri @ (dao[row, col] * pair_weight)
    jao = np.zeros_like(dao)
    jao[row, col] = packed
    jao[col, row] = packed
    return T.T @ jao @ T


def grid_density(density):
    return np.maximum(np.einsum("gi,gi->g", ao @ density, ao), 0.0)


def energy_and_fock(densities, subtracted=0.0):
    rho = [grid_density(d) for d in densities]
    exc, vxc = dft.libxc.eval_xc("lda,vwn", (rho[0], rho[1]),
                                 spin=1, deriv=1)[:2]
    vrho = np.asarray(vxc[0]).reshape(-1, 2)
    total = densities[0] + densities[1]
    j = coulomb(total)
    one_body = core - subtracted
    focks = []
    for spin in range(2):
        vx = ao.T @ (ao * (weights * vrho[:, spin])[:, None])
        focks.append(mask * (one_body + j + vx))
    energy = (np.sum(total * one_body) + 0.5 * np.sum(total * j)
              + weights @ ((rho[0] + rho[1]) * exc) + mol.energy_nuc())
    return energy, np.array(focks)


def orbitals(fock):
    result = {}
    for name, block in blocks.items():
        e, c = np.linalg.eigh(fock[block, block])
        full = np.zeros((nbas, len(e)))
        full[block] = c
        result[name] = (e, full)
    return result


filled = {"Ag": 3, "B1u": 2, "B2u": 1, "B3u": 1, "B2g": 1, "B3g": 1}


def make_densities(focks, g, u):
    densities = []
    for spin in range(2):
        orbs = orbitals(focks[spin])
        density = np.zeros((nbas, nbas))
        for name, number in filled.items():
            c = orbs[name][1]
            occ = np.zeros(c.shape[1])
            occ[:number] = 1.0
            if spin == 1 and name == "B2g":
                occ[0] = g
            if spin == 1 and name == "B1u":
                occ[2] = u
            density += (c * occ) @ c.T
        densities.append(density)
    return np.array(densities)


def solve(g, u, guess, subtracted=0.0):
    densities = guess
    fock_history, error_history = [], []
    for iteration in range(90):
        energy, focks = energy_and_fock(densities, subtracted)
        error = np.array([f @ d - d @ f for f, d in zip(focks, densities)])
        if iteration > 0 and np.max(np.abs(error)) < 1e-7:
            break
        trial = focks
        if iteration > 0:
            fock_history.append(focks)
            error_history.append(error.ravel())
            fock_history = fock_history[-7:]
            error_history = error_history[-7:]
            errors = np.array(error_history)
            gram = errors @ errors.T
            scale = 1.0 / np.sqrt(np.diag(gram))
            scaled = gram * scale[:, None] * scale[None, :]
            mix = scale * np.linalg.lstsq(scaled, scale, rcond=1e-10)[0]
            mix /= mix.sum()
            trial = np.tensordot(mix, np.array(fock_history), axes=1)
        densities = make_densities(trial, g, u)
    else:
        raise AssertionError("SCF did not converge")
    orbs = orbitals(focks[1])
    return {"E": energy, "D": densities, "F": focks[1],
            "eg": orbs["B2g"][0][0], "g": orbs["B2g"][1][:, 0],
            "eu": orbs["B1u"][0][2], "u": orbs["B1u"][1][:, 2]}


guess_ao = np.asarray(scf.hf.init_guess_by_minao(mol))
to_basis = T.T @ overlap
guess = to_basis @ guess_ao @ to_basis.T
neutral = solve(1.0, 0.0, np.array([guess / 2, guess / 2]))
h = 0.05
g95 = solve(1 - h, 0, neutral["D"])
g90 = solve(1 - 2*h, 0, g95["D"])
ghalf = solve(0.5, 0, g90["D"])
cation = solve(0, 0, ghalf["D"])
u05 = solve(1, h, neutral["D"])
u10 = solve(1, 2*h, u05["D"])
uhalf = solve(1, 0.5, u10["D"])
anion = solve(1, 1, uhalf["D"])

# Occupation derivatives and the energy-level relation.
Ug = (3*neutral["eg"] - 4*g95["eg"] + g90["eg"]) / (2*h)
Ug_prime = (neutral["eg"] - 2*g95["eg"] + g90["eg"]) / h**2
Uu = (-3*neutral["eu"] + 4*u05["eu"] - u10["eu"]) / (2*h)
Uu_prime = (neutral["eu"] - 2*u05["eu"] + u10["eu"]) / h**2
janak_g = (neutral["E"] - g90["E"]) / (2*h)
janak_u = (u10["E"] - neutral["E"]) / (2*h)
assert abs(janak_g - g95["eg"]) < 2e-4  # finite occupation step
assert abs(janak_u - u05["eu"]) < 2e-4

# Level at half occupation against a separate total-energy difference.
removal = cation["E"] - neutral["E"]
addition = anion["E"] - neutral["E"]
assert abs(removal + ghalf["eg"]) < 0.01  # omitted level curvature
assert abs(addition - uhalf["eu"]) < 0.01
simpson = (neutral["eg"] + 4*ghalf["eg"] + cation["eg"]) / 6
assert abs(simpson + removal) < 2e-3

# Half-derivative result, with and without the curvature correction.
S = neutral["eg"] - ghalf["eg"]
S_second = Ug/2 - Ug_prime/8
rise_u = uhalf["eu"] - neutral["eu"]
rise_second = Uu/2 + Uu_prime/8
assert abs(S/(Ug/2) - 1) < 0.20  # linear-level approximation
assert abs(rise_u/(Uu/2) - 1) < 0.20
assert abs(S - S_second) < 4e-3  # omitted third derivative
assert abs(rise_u - rise_second) < 4e-3

# Potential form of S and Hellmann-Feynman derivative.
VS = neutral["F"] - ghalf["F"]
lower_S = neutral["g"] @ VS @ neutral["g"]
upper_S = ghalf["g"] @ VS @ ghalf["g"]
assert lower_S <= S + 1e-6 and S <= upper_S + 1e-6
dF = (3*neutral["F"] - 4*g95["F"] + g90["F"]) / (2*h)
hf_slope = neutral["g"] @ dF @ neutral["g"]
assert abs(hf_slope - Ug) < 2e-3

# Frozen-orbital curvature separates electrostatics, xc and relaxation.
orbital_density = np.outer(neutral["g"], neutral["g"])
J = neutral["g"] @ coulomb(orbital_density) @ neutral["g"]
step = 0.01
change = np.array([np.zeros_like(orbital_density), step*orbital_density])
Fplus = energy_and_fock(neutral["D"] + change)[1][1]
Fminus = energy_and_fock(neutral["D"] - change)[1][1]
frozen = neutral["g"] @ (Fplus-Fminus) @ neutral["g"] / (2*step)
assert Ug < frozen < J

# Dudarev potential as a matrix derivative, and removal of curvature.
rng = np.random.default_rng(4)
n = rng.normal(size=(3, 3)); n = (n+n.T)/2
direction = rng.normal(size=(3, 3)); direction = (direction+direction.T)/2
dudarev_energy = lambda m: Ug/2*np.trace(m - m@m)
d = 1e-4
numeric = (dudarev_energy(n+d*direction)
           - dudarev_energy(n-d*direction))/(2*d)
assert abs(numeric-np.trace(Ug*(np.eye(3)/2-n)@direction)) < 1e-8
bow = (neutral["E"]+cation["E"])/2 - ghalf["E"]
assert abs(bow/(Ug/8)+1) < 0.20 or abs(bow/(Ug/8)-1) < 0.20
# Convex LSDA energy must lie below its chord.
assert bow > 0

# V_S has a positive expectation value in u, so subtracting it lowers u.
empty_drop = neutral["u"] @ VS @ neutral["u"]
half = solve(1, 0, neutral["D"], subtracted=VS)
shift_g = half["eg"] - neutral["eg"]
shift_u = half["eu"] - neutral["eu"]
assert empty_drop > 0 and shift_g < 0 and shift_u < 0
ks_gap = neutral["eu"] - neutral["eg"]
fundamental_gap = removal + addition
ts_gap = uhalf["eu"] - ghalf["eg"]
u_gap = ks_gap + Ug/2 + Uu/2
one_shot_gap = ks_gap + S - empty_drop
half_gap = half["eu"] - half["eg"]
assert abs(fundamental_gap-ts_gap) < 0.02
assert abs(fundamental_gap-u_gap) < 0.03
assert one_shot_gap-ks_gap < S/2

# Long-range electrostatic tail of V_S.
radius = 20.0
difference = (grid_density(neutral["D"].sum(axis=0))
              - grid_density(ghalf["D"].sum(axis=0)))
distance = np.linalg.norm(points-np.array([0, 0, radius]), axis=1)
tail = weights @ (difference/distance)
assert abs(tail*2*radius-1) < 0.05


def show(label, value, ev=False):
    extra = f" = {value*HARTREE_EV:.3f} eV" if ev else ""
    print(f"{label}: {value:.5f} Ha{extra}")


print(f"F2 bond length: {bond:.2f} angstrom; basis functions: {nbas}")
show("Neutral total energy", neutral["E"])
show("Filled level, occupation 1", neutral["eg"])
show("Filled level, occupation 1/2", ghalf["eg"])
show("Filled level, occupation 0", cation["eg"])
show("Removal energy E(N-1)-E(N)", removal, True)
show("Janak energy slope at g=0.95", janak_g)
show("Filled level at g=0.95", g95["eg"])
show("Self-energy S", S, True)
show("Filled-level slope U_g", Ug, True)
show("Half slope U_g/2", Ug/2, True)
show("Second derivative of filled level", Ug_prime)
show("S with curvature correction", S_second)
show("Lower bound <g1|V_S|g1>", lower_S)
show("Upper bound <g1/2|V_S|g1/2>", upper_S)
show("Hellmann-Feynman slope", hf_slope)
show("Electrostatic self-repulsion J", J)
show("Frozen-orbital slope", frozen)
show("Energy below chord at g=1/2", bow)
show("Dudarev midpoint correction U_g/8", Ug/8)
show("Empty level, occupation 0", neutral["eu"])
show("Empty level, occupation 1/2", uhalf["eu"])
show("Addition energy E(N+1)-E(N)", addition, True)
show("Empty-level slope U_u", Uu, True)
show("Required empty-level rise", rise_u, True)
show("Half slope U_u/2", Uu/2, True)
show("Second derivative of empty level", Uu_prime)
show("Empty-level rise with curvature correction", rise_second)
show("First-order DFT-1/2 empty-level shift", -empty_drop, True)
show("Self-consistent DFT-1/2 filled shift", shift_g, True)
show("Self-consistent DFT-1/2 empty shift", shift_u, True)
show("Kohn-Sham gap", ks_gap, True)
show("Total-energy fundamental gap", fundamental_gap, True)
show("Two-transition-state gap", ts_gap, True)
show("Kohn-Sham gap + U_g/2 + U_u/2", u_gap, True)
show("First-order DFT-1/2 g-u separation", one_shot_gap, True)
show("Self-consistent DFT-1/2 g-u separation", half_gap, True)
show("Smallest eigenvalue of V_S matrix", np.linalg.eigvalsh(VS)[0])
print(f"Tail at {radius:.1f} bohr: {tail:.6f} Ha")
print(f"Point-charge tail 1/(2r): {1/(2*radius):.6f} Ha")
print("all assertions hold")
```

Printed output:

```
F2 bond length: 1.40 angstrom; basis functions: 60
Neutral total energy: -198.32747 Ha
Filled level, occupation 1: -0.34356 Ha
Filled level, occupation 1/2: -0.57099 Ha
Filled level, occupation 0: -0.80365 Ha
Removal energy E(N-1)-E(N): 0.57186 Ha = 15.561 eV
Janak energy slope at g=0.95: -0.36606 Ha
Filled level at g=0.95: -0.36605 Ha
Self-energy S: 0.22742 Ha = 6.188 eV
Filled-level slope U_g: 0.44920 Ha = 12.223 eV
Half slope U_g/2: 0.22460 Ha = 6.112 eV
Second derivative of filled level: -0.02293 Ha
S with curvature correction: 0.22746 Ha
Lower bound <g1|V_S|g1>: 0.22680 Ha
Upper bound <g1/2|V_S|g1/2>: 0.22801 Ha
Hellmann-Feynman slope: 0.44920 Ha
Electrostatic self-repulsion J: 0.65579 Ha
Frozen-orbital slope: 0.59668 Ha
Energy below chord at g=1/2: 0.05753 Ha
Dudarev midpoint correction U_g/8: 0.05615 Ha
Empty level, occupation 0: -0.21073 Ha
Empty level, occupation 1/2: 0.01815 Ha
Addition energy E(N+1)-E(N): 0.01693 Ha = 0.461 eV
Empty-level slope U_u: 0.46398 Ha = 12.625 eV
Required empty-level rise: 0.22889 Ha = 6.228 eV
Half slope U_u/2: 0.23199 Ha = 6.313 eV
Second derivative of empty level: -0.02265 Ha
Empty-level rise with curvature correction: 0.22916 Ha
First-order DFT-1/2 empty-level shift: -0.22948 Ha = -6.245 eV
Self-consistent DFT-1/2 filled shift: -0.19569 Ha = -5.325 eV
Self-consistent DFT-1/2 empty shift: -0.19559 Ha = -5.322 eV
Kohn-Sham gap: 0.13283 Ha = 3.615 eV
Total-energy fundamental gap: 0.58879 Ha = 16.022 eV
Two-transition-state gap: 0.58914 Ha = 16.031 eV
Kohn-Sham gap + U_g/2 + U_u/2: 0.58942 Ha = 16.039 eV
First-order DFT-1/2 g-u separation: 0.13077 Ha = 3.558 eV
Self-consistent DFT-1/2 g-u separation: 0.13293 Ha = 3.617 eV
Smallest eigenvalue of V_S matrix: 0.13992 Ha
Tail at 20.0 bohr: 0.025121 Ha
Point-charge tail 1/(2r): 0.025000 Ha
all assertions hold
```
